# From quantum-well steps to the bulk intervalley scattering rate: a numerical check

```python
"""Zero-order intervalley scattering in an infinite square well.
Result under test, for one phonon process with final energy Ef:
  well rate = gamma*(floor(x) + 1/2 if x >= m), bulk rate = gamma*x,
  x = L*sqrt(2*mz*Ef)/(pi*hbar),
  gamma = pi*D^2*Z*B/(rho*omega) * mp/(2*pi*hbar^2*L).
L: width; m: initial subband; mz: final mass along the well;
mp: final in-plane density-of-states mass; D: coupling; Z: final valleys;
B: phonon number (absorption) or phonon number + 1 (emission);
rho: mass density; omega: phonon angular frequency.
Hence the well rate tends to the bulk square-root law as 1/L.
All energies are measured from the common bulk valley edge."""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

hbar, e, m0, kB, pi = sc.hbar, sc.e, sc.m_e, sc.k, np.pi
nm, meV, ps = 1e-9, 1e-3 * sc.e, 1e-12
T, rho = 300.0, 2330.0
kT = kB * T
ml, mt = 0.92 * m0, 0.19 * m0
channels = {
    "g": dict(D=11e8 * e * 100, hw=62 * meV, Z=1, mz=ml, mx=mt, my=mt),
    "f": dict(D=2e8 * e * 100, hw=59 * meV, Z=4, mz=mt, mx=mt, my=ml),
}
for c in channels.values():
    c["mp"] = np.sqrt(c["mx"] * c["my"])
    c["Nq"] = 1 / np.expm1(c["hw"] / kT)


def strength(c, sign):
    """Rate per unit density of final states; sign +1 absorbs, -1 emits."""
    B = c["Nq"] if sign > 0 else c["Nq"] + 1
    return pi * c["D"]**2 * c["Z"] * B / (rho * c["hw"] / hbar)


def subband_number(Ef, L, mz):
    return L * np.sqrt(2 * mz * np.maximum(Ef, 0)) / (pi * hbar)


def well_rate(E, L, c, m=1, signs=(1, -1)):
    """Explicit sum over final subbands."""
    E = np.atleast_1d(np.asarray(E, float))
    total = np.zeros(E.size)
    for s in signs:
        Ef = E + s * c["hw"]
        top = int(subband_number(Ef.max(), L, c["mz"])) + 2
        for n in range(1, top + 1):
            En = (pi * hbar * n / L)**2 / (2 * c["mz"])
            overlap = (1.5 if n == m else 1.0) / L
            total += (strength(c, s) * c["mp"] / (2 * pi * hbar**2)
                      * overlap * (Ef >= En))
    return total


def bulk_density(Ef, c):
    return (c["mp"] * np.sqrt(2 * c["mz"] * np.maximum(Ef, 0))
            / (2 * pi**2 * hbar**3))


def bulk_rate(E, c, signs=(1, -1)):
    E = np.atleast_1d(np.asarray(E, float))
    return sum(strength(c, s) * bulk_density(E + s * c["hw"], c)
               for s in signs)


# Phonon integral of the squared form factor, by quadrature (width = 1).
nodes, weights = np.polynomial.legendre.leggauss(300)
z, w = (nodes + 1) / 2, weights / 2
q = np.arange(-200, 200.01, 0.5)
phase = np.exp(1j * np.outer(q, z))
for m, n in ((1, 1), (1, 2), (3, 3), (3, 5)):
    product = 2 * np.sin(m * pi * z) * np.sin(n * pi * z)
    q_integral = np.sum(np.abs(phase @ (w * product))**2) * 0.5 / (2 * pi)
    z_integral = np.sum(w * product**2)
    assert abs(q_integral - z_integral) < 1e-5
    assert abs(z_integral - (1 + 0.5 * (m == n))) < 1e-10

# Thermal oscillator strengths from a diagonalized oscillator.
u = np.linspace(-10, 10, 1601)
h = u[1] - u[0]
_, osc = eigh_tridiagonal(1 / h**2 + u**2 / 2, np.full(1600, -0.5 / h**2),
                          select="i", select_range=(0, 20))
ladder = np.array([(osc[:, n + 1] @ (u * osc[:, n]))**2 for n in range(20)])


def oscillator_strength(c, sign):
    p = np.exp(-np.arange(21) * c["hw"] / kT)
    p /= p.sum()
    return np.sum((p[1:] if sign > 0 else p[:-1]) * ladder)


for c in channels.values():
    assert abs(oscillator_strength(c, 1) / (c["Nq"] / 2) - 1) < 1e-3
    assert abs(oscillator_strength(c, -1) / ((c["Nq"] + 1) / 2) - 1) < 1e-3

# Densities of states by counting allowed wavevectors in periodic boxes.
Ecount = 0.2 * e
for c in channels.values():
    side = 2000 * nm
    k2 = (2 * pi / side * np.arange(-750, 751))**2 * hbar**2 / 2
    count = np.count_nonzero(k2[:, None] / c["mx"] + k2 / c["my"] <= Ecount)
    c["g2_count"] = count / (side**2 * Ecount)
    assert abs(c["g2_count"] / (c["mp"] / (2 * pi * hbar**2)) - 1) < 1e-3
    side = 200 * nm
    k2 = (2 * pi / side * np.arange(-75, 76))**2 * hbar**2 / 2
    plane = k2[:, None] / c["mx"] + k2 / c["my"]
    count = sum(np.count_nonzero(plane + kz / c["mz"] <= Ecount) for kz in k2)
    expected = 2 / 3 * Ecount * bulk_density(Ecount, c) * side**3
    assert abs(count / expected - 1) < 4e-3

# Complete rate from diagonalized wells, counted states and oscillator.
Ltest, points = 20 * nm, 1999
dz = Ltest / (points + 1)


def numerical_well(mass):
    t = hbar**2 / (2 * mass * dz**2) / e
    val, vec = eigh_tridiagonal(np.full(points, 2 * t),
                                np.full(points - 1, -t),
                                select="i", select_range=(0, 24))
    return val * e, vec / np.sqrt(dz)


_, initial = numerical_well(ml)
worst = 0.0
for c in channels.values():
    levels, final = numerical_well(c["mz"])
    for m in (1, 10):
        overlaps = dz * (initial[:, m - 1]**2 @ final**2)
        for E in np.array([0.12, 0.15, 0.19]) * e:
            direct = 0.0
            for s in (1, -1):
                u2 = hbar**2 / (rho * c["hw"]) * oscillator_strength(c, s)
                direct += (2 * pi / hbar * c["D"]**2 * c["Z"] * u2
                           * c["g2_count"]
                           * overlaps[levels <= E + s * c["hw"]].sum())
            worst = max(worst, abs(direct / well_rate(E, Ltest, c, m)[0] - 1))
assert worst < 2e-3

# Average offset over whole steps, diagonal subband open or closed.
c = channels["f"]
xs = 4 + (np.arange(8000) + 0.5) * 5 / 8000
Es = (pi * hbar * xs / Ltest)**2 / (2 * c["mz"]) + c["hw"]
step = strength(c, -1) * c["mp"] / (2 * pi * hbar**2 * Ltest)
offset = {m: np.mean(well_rate(Es, Ltest, c, m, (-1,))
                     - bulk_rate(Es, c, (-1,))) / step for m in (2, 10)}
assert Es.min() > (pi * hbar * 10 / Ltest)**2 / (2 * ml)
assert abs(offset[2]) < 2e-3 and abs(offset[10] + 0.5) < 2e-3

# Convergence over a window of total energy.
E0 = 0.15 * e
window = np.linspace(0.10, 0.30, 8001) * e
widths = np.array([5, 10, 20, 40, 80, 160]) * nm
tables, slopes = {}, {}
for name, c in channels.items():
    rows, bulk = [], bulk_rate(window, c)
    for L in widths:
        diff = well_rate(window, L, c) - bulk
        unit = sum(strength(c, s) for s in (1, -1)) * c["mp"] / (
            2 * pi * hbar**2 * L)
        all_open = subband_number(window[0] - c["hw"], L, c["mz"]) >= 1
        limit = (0.5 if all_open else 1.0) * unit
        assert np.abs(diff).max() <= limit * (1 + 1e-9)
        here = well_rate(E0, L, c)[0]
        rows.append((L / nm, here * ps, here / bulk_rate(E0, c)[0],
                     100 * np.sqrt(np.mean(diff**2)) / bulk.mean(),
                     100 * np.abs(diff).max() / bulk.mean()))
    tables[name] = np.array(rows)
    slopes[name] = [np.polyfit(np.log(widths[2:]),
                               np.log(tables[name][2:, j]), 1)[0]
                    for j in (3, 4)]
    assert all(abs(s + 1) < 0.1 for s in slopes[name])

# Fitted energy exponent of the g emission rate in wells of each width.
c = channels["g"]
Ef_fit = np.linspace(0.04, 0.24, 4001) * e
exponents = [np.polyfit(np.log(Ef_fit / e), np.log(
    well_rate(Ef_fit + c["hw"], L, c, 1, (-1,)) * ps), 1)[0] for L in widths]
assert abs(exponents[-1] - 0.5) < 0.01

# Neglected effects for the example width.
L0 = 10 * nm
Ef0 = E0 - channels["g"]["hw"]
alpha = 0.5 / e


def kinetic_power(E):
    return (E * (1 + alpha * E))**1.5


dE = 1e-4 * Ef0
nonparabolic = ((kinetic_power(Ef0 + dE) - kinetic_power(Ef0 - dE))
                / (2 * dE) / (1.5 * np.sqrt(Ef0)))
assert abs(nonparabolic / ((1 + 2 * alpha * Ef0)
                           * np.sqrt(1 + alpha * Ef0)) - 1) < 1e-6

barrier, mb, a = 3.1 * e, 0.5 * m0, 0.01 * nm
grid = np.arange(-649, 650)
half = np.arange(-649.5, 650)
inverse_mass = np.where(np.abs(half) < 500, 1 / ml, 1 / mb)
V = np.where(np.abs(grid) > 500, barrier,
             np.where(np.abs(grid) == 500, barrier / 2, 0.0))
t = hbar**2 / (2 * a**2) * inverse_mass / e
finite = eigh_tridiagonal(t[:-1] + t[1:] + V / e, -t[1:-1], select="i",
                          select_range=(0, 9), eigvals_only=True) * e
k1 = np.sqrt(2 * ml * finite[0]) / hbar
kappa = np.sqrt(2 * mb * (barrier - finite[0])) / hbar
assert abs(k1 * L0 + 2 * np.arctan(k1 * mb / (ml * kappa)) - pi) < 2e-3
E1 = {n: (pi * hbar / L0)**2 / (2 * c["mz"]) for n, c in channels.items()}
open_finite = np.count_nonzero(finite <= Ef0)

out_rate = sum(well_rate(E0, L0, c)[0] for c in channels.values())
out_bulk = sum(bulk_rate(E0, c)[0] for c in channels.values())
x0 = subband_number(Ef0, L0, ml)
spacing = E1["g"] * (2 * int(x0) + 1)
blur_width = 2 * Ef0 * L0 / (x0 * hbar * out_bulk)

sheet = 1e15


def sheet_density(mu):
    total = 0.0
    for name, valleys in (("g", 2), ("f", 4)):
        En = E1[name] * np.arange(1, 31)**2
        total += (2 * valleys * channels[name]["mp"] / (2 * pi * hbar**2) * kT
                  * np.logaddexp(0, (mu - En) / kT).sum())
    return total


mu = brentq(lambda v: sheet_density(v * e) / sheet - 1, -1, 1) * e
blocking = 1 / (np.exp((Ef0 - mu) / kT) + 1)
bending = e**2 * sheet * L0 / (8 * 11.7 * sc.epsilon_0)

print(f"Si (100) well, rough parameters; T = {T:.0f} K, "
      f"density = {rho:.0f} kg/m3")
print(f"masses: ml = {ml/m0:.2f} m0, mt = {mt/m0:.2f} m0; "
      f"initial subband m = 1, E = {E0/e:.2f} eV")
for name, c in channels.items():
    print(f"{name}: D = {c['D']/e/100:.1e} eV/cm, phonon = "
          f"{c['hw']/meV:.0f} meV, Z = {c['Z']}, Nq = {c['Nq']:.4f}")
    print(f"{name}: final mz = {c['mz']/m0:.2f} m0, mp = {c['mp']/m0:.4f} m0,"
          f" E1(10 nm) = {E1[name]/meV:.2f} meV")
print("Each process at L = 10 nm (rates in 1/ps):")
print("type process Ef(meV)  x     open  step    well    bulk")
for name, c in channels.items():
    for s, label in ((1, "absorb"), (-1, "emit")):
        Ef = E0 + s * c["hw"]
        x = subband_number(Ef, L0, c["mz"])
        gam = strength(c, s) * c["mp"] / (2 * pi * hbar**2 * L0)
        print(f"{name}    {label:7s} {Ef/meV:5.0f}  {x:6.3f} {int(x):3d}  "
              f"{gam*ps:.4f}  {well_rate(E0, L0, c, 1, (s,))[0]*ps:.4f}  "
              f"{bulk_rate(E0, c, (s,))[0]*ps:.4f}")
for name, c in channels.items():
    print(f"{name}: absorption + emission, bulk rate at E = "
          f"{bulk_rate(E0, c)[0]*ps:.4f} 1/ps")
    print("L(nm) well(1/ps) well/bulk  rms(%)  max(%) [window 0.10-0.30 eV]")
    for r in tables[name]:
        print(f"{r[0]:5.0f} {r[1]:9.4f} {r[2]:9.4f} {r[3]:8.2f} {r[4]:7.2f}")
    print(f"{name}: power of L, 20-160 nm: rms {slopes[name][0]:.3f}, "
          f"max {slopes[name][1]:.3f}")
print("g emission, fitted power of Ef (0.04-0.24 eV, evenly spaced), same widths:")
print("  " + ", ".join(f"{p:.4f}" for p in exponents))
print(f"mean offset over x, in steps (f emission, 20 nm): m=2 open {offset[2]:.4f}, "
      f"m=10 closed {offset[10]:.4f}")
print(f"largest relative gap, numerical rate vs formula: {worst:.1e}")
print("Neglected effects at L = 10 nm, g emission final energy (rates at E):")
print(f"nonparabolicity {alpha*e:.1f} 1/eV: bulk density x {nonparabolic:.3f}")
print(f"oxide barrier {barrier/e:.1f} eV, mass {mb/m0:.1f} m0: E1 = "
      f"{finite[0]/meV:.3f} meV, open subbands = {open_finite}")
print(f"g ground-level effective width with this barrier = {pi/k1/nm:.3f} nm")
print(f"g + f out-rate = {out_rate*ps:.3f} 1/ps, hbar*rate = "
      f"{hbar*out_rate/meV:.2f} meV; next step gap = {spacing/meV:.1f} meV")
print(f"width where mean step gap = hbar*bulk rate: {blur_width/nm:.0f} nm")
print(f"sheet density {sheet/1e4:.0e} 1/cm2: final occupation = "
      f"{blocking:.1e}, symmetric band bending = {bending/meV:.2f} meV")
print("done: every assertion held")
```

Printed output:

```
Si (100) well, rough parameters; T = 300 K, density = 2330 kg/m3
masses: ml = 0.92 m0, mt = 0.19 m0; initial subband m = 1, E = 0.15 eV
g: D = 1.1e+09 eV/cm, phonon = 62 meV, Z = 1, Nq = 0.1000
g: final mz = 0.92 m0, mp = 0.1900 m0, E1(10 nm) = 4.09 meV
f: D = 2.0e+08 eV/cm, phonon = 59 meV, Z = 4, Nq = 0.1137
f: final mz = 0.19 m0, mp = 0.4181 m0, E1(10 nm) = 19.79 meV
Each process at L = 10 nm (rates in 1/ps):
type process Ef(meV)  x     open  step    well    bulk
g    absorb    212   7.202   7  0.1101  0.8256  0.7928
g    emit       88   4.640   4  1.2113  5.4510  5.6206
f    absorb    209   3.250   3  0.0383  0.1339  0.1244
f    emit       91   2.144   2  0.3750  0.9375  0.8041
g: absorption + emission, bulk rate at E = 6.4134 1/ps
L(nm) well(1/ps) well/bulk  rms(%)  max(%) [window 0.10-0.30 eV]
    5    6.8272    1.0645     8.78   16.86
   10    6.2766    0.9787     4.47    8.40
   20    6.5519    1.0216     2.29    4.24
   40    6.3867    0.9958     1.12    2.10
   80    6.4693    1.0087     0.56    1.06
  160    6.4349    1.0033     0.28    0.53
g: power of L, 20-160 nm: rms -1.004, max -1.000
f: absorption + emission, bulk rate at E = 0.9285 1/ps
L(nm) well(1/ps) well/bulk  rms(%)  max(%) [window 0.10-0.30 eV]
    5    1.2398    1.3353    28.72   67.79
   10    1.0714    1.1540     9.90   18.07
   20    0.9681    1.0427     4.92    9.24
   40    0.9165    0.9871     2.45    4.61
   80    0.9423    1.0149     1.21    2.29
  160    0.9318    1.0036     0.60    1.15
f: power of L, 20-160 nm: rms -1.009, max -1.004
g emission, fitted power of Ef (0.04-0.24 eV, evenly spaced), same widths:
  0.5335, 0.4978, 0.5016, 0.5009, 0.4999, 0.5000
mean offset over x, in steps (f emission, 20 nm): m=2 open 0.0000, m=10 closed -0.5000
largest relative gap, numerical rate vs formula: 2.0e-04
Neglected effects at L = 10 nm, g emission final energy (rates at E):
nonparabolicity 0.5 1/eV: bulk density x 1.112
oxide barrier 3.1 eV, mass 0.5 m0: E1 = 3.951 meV, open subbands = 4
g ground-level effective width with this barrier = 10.170 nm
g + f out-rate = 7.348 1/ps, hbar*rate = 4.84 meV; next step gap = 36.8 meV
width where mean step gap = hbar*bulk rate: 78 nm
sheet density 1e+11 1/cm2: final occupation = 2.0e-04, symmetric band bending = 1.93 meV
done: every assertion held
```
